# Angular momentum and the conserved Runge-Lenz vector in the MICZ-Kepler family

**Q.** The $n^2$ degeneracy of a hydrogenic ion seems to me a pure symmetry result. The Runge-Lenz vector is conserved, together with $\mathbf L$ it closes into so(4), the bound states of one energy carry an irreducible representation, and that representation has dimension $n^2$. What more could be needed?

**A.** Your last two clauses do not follow from the first two. To show this I will derive the algebra for a family of Hamiltonians labelled by $s\ge0$, with the ion at $s=0$. I use Hartree units, a spinless nonrelativistic particle, a fixed centre of charge $Z$, $\mathbf n=\mathbf r/r$ and summed repeated indices. Let $\mathbf v=\mathbf p-\mathbf a(\mathbf r)$ be the kinetic momentum, with $\nabla\times\mathbf a=s\,\mathbf n/r^2$, the field of a magnetic monopole. Define

$$H=\tfrac12 v^2-\frac Zr+\frac{s^2}{2r^2},\qquad \mathbf\Lambda=\mathbf r\times\mathbf v,\qquad \mathbf J=\mathbf\Lambda-s\,\mathbf n,$$

$$\mathbf A=\mathbf M-Z\mathbf n,\qquad \mathbf M=\tfrac12(\mathbf v\times\mathbf J-\mathbf J\times\mathbf v).$$

For $s>0$ this is the MICZ-Kepler system. For $s=0$ one has $\mathbf v=\mathbf p$ and $\mathbf J=\mathbf L$, and $\mathbf A$ is your Runge-Lenz vector. It is Hermitian because $(\mathbf v\times\mathbf J)^\dagger=-\mathbf J\times\mathbf v$. The basic commutators, for $r\neq0$ and wherever $\mathbf a$ is regular, are $[v_i,f]=-i\partial_if$ for a function $f$ and $[v_i,v_j]=i(\partial_ia_j-\partial_ja_i)=is\,\epsilon_{ijk}n_k/r^2$. Contracting the second with $\tfrac12\epsilon_{lij}$ gives $\mathbf v\times\mathbf v=is\,\mathbf n/r^2$. We also need $\partial_jn_i=(\delta_{ij}-n_in_j)/r$, whose trace is $\nabla\cdot\mathbf n=2/r$.

**Q.** Why is $\mathbf J$, and not $\mathbf\Lambda$, the angular momentum?

**A.** Because it rotates both $\mathbf r$ and $\mathbf v$. First, $[J_i,x_j]=\epsilon_{ilm}x_l(-i\delta_{mj})=i\epsilon_{ijl}x_l$. Second, with $\epsilon_{mil}\epsilon_{mjk}=\delta_{ij}\delta_{lk}-\delta_{ik}\delta_{lj}$,

$$[\Lambda_i,v_j]=i\epsilon_{ijm}v_m+is\,\epsilon_{ilm}\epsilon_{mjk}\frac{x_ln_k}{r^2}=i\epsilon_{ijm}v_m+\frac{is}{r}(\delta_{ij}-n_in_j),$$

and $[-sn_i,v_j]=-is\,\partial_jn_i$ cancels the last term. Hence every vector $\mathbf V$ built from $\mathbf r$ and $\mathbf v$, including $\mathbf J$, $\mathbf M$ and $\mathbf A$, obeys $[J_i,V_j]=i\epsilon_{ijk}V_k$, and every scalar, including $H$ and $r$, commutes with $\mathbf J$. For $\mathbf V=\mathbf J$ the rule reads $\mathbf J\times\mathbf J=i\mathbf J$. Three consequences hold for any such $\mathbf V$. Setting $i=j$ gives $\mathbf J\cdot\mathbf V=\mathbf V\cdot\mathbf J$. Relabelling $j\leftrightarrow k$ in the second product gives

$$(\mathbf V\times\mathbf J+\mathbf J\times\mathbf V)_i=-\epsilon_{ijk}[J_k,V_j]=i\epsilon_{ijk}\epsilon_{mjk}V_m=2iV_i.\tag{1}$$

Dot and cross may be exchanged if the order of the factors is kept, so (1) gives

$$\mathbf J\cdot(\mathbf V\times\mathbf J)=(\mathbf J\times\mathbf V)\cdot\mathbf J=2i\,\mathbf V\cdot\mathbf J-\mathbf V\cdot(\mathbf J\times\mathbf J)=i\,\mathbf V\cdot\mathbf J.\tag{2}$$

By (1), $\mathbf M=\mathbf P-i\mathbf v=\mathbf P'+i\mathbf v$ with $\mathbf P=\mathbf v\times\mathbf J$ and $\mathbf P'=-\mathbf J\times\mathbf v$. Also $\mathbf n\cdot\mathbf\Lambda=(\mathbf n\times\mathbf r)\cdot\mathbf v=0$, and its adjoint $\mathbf\Lambda\cdot\mathbf n$ vanishes with it, so $\mathbf n\cdot\mathbf J=-s$ and $J^2=\Lambda^2+s^2$.

**Q.** Show me that $\mathbf A$ is conserved.

**A.** Write $d=\mathbf r\cdot\mathbf v$, so that $\mathbf n\cdot\mathbf v=r^{-1}d$. Since $\mathbf n/r^2$ has no curl, $\epsilon_{ijk}v_jn_kr^{-2}=\epsilon_{ijk}n_kr^{-2}v_j=-\Lambda_i/r^3$. Then $[v^2,v_i]=v_j[v_j,v_i]+[v_j,v_i]v_j=2is\Lambda_i/r^3$, because $\epsilon_{jik}=-\epsilon_{ijk}$. The potential $U=-Z/r+s^2/2r^2$ gives $[U,v_i]=i\partial_iU=i(Z/r^2-s^2/r^3)n_i$. Together,

$$[H,\mathbf v]=i\Big(\frac{s}{r^3}\mathbf J+\frac{Z}{r^2}\mathbf n\Big).$$

The term $s^2/2r^2$ in $H$ is what completes $\mathbf\Lambda$ to $\mathbf J$ here. In $[H,\mathbf M]$ the $\mathbf J\times\mathbf J$ pieces cancel, and (1) turns the rest into $iZr^{-2}(\mathbf n\times\mathbf J-i\mathbf n)$. With $(\mathbf a\times(\mathbf b\times\mathbf c))_i=a_jb_ic_j-a_jb_jc_i$ one finds $\mathbf n\times\mathbf J=\mathbf n\times(\mathbf r\times\mathbf v)=\mathbf n\,d-r\mathbf v$, so

$$[H,\mathbf M]=Z\Big(\frac{i\mathbf n}{r^2}d-\frac ir\mathbf v+\frac{\mathbf n}{r^2}\Big).$$

For the other part, $[v^2,f]=-i\mathbf v\cdot\nabla f-i\nabla f\cdot\mathbf v=-\nabla^2f-2i\nabla f\cdot\mathbf v$, and $\nabla^2(x_i/r)=2\partial_i(1/r)=-2n_i/r^2$. So $[H,n_i]=n_i/r^2-(i/r)v_i+i(n_i/r^2)d$, which is the bracket above, and $[H,\mathbf A]=0$. The cancellation needs the Coulomb force. Replacing $-Z/r$ by a screened potential $V(r)$ puts $V'(r)$ in place of $Z/r^2$ in $[H,\mathbf M]$; the two terms no longer match, and $\mathbf A$ is not conserved, while $\mathbf J$ still is.

**Q.** And the commutator of two components of $\mathbf A$?

**A.** Since $[A_i,A_j]=\epsilon_{ijk}(\mathbf A\times\mathbf A)_k$, we need $\mathbf A\times\mathbf A=\mathbf M\times\mathbf M-Z(\mathbf n\times\mathbf M+\mathbf M\times\mathbf n)$. Take the term in $Z$ first. We have $(\mathbf n\times\mathbf P)_i=n_jv_iJ_j-(\mathbf n\cdot\mathbf v)J_i$, and moving $v_i$ to the left gives $n_jv_iJ_j=v_i\,\mathbf n\cdot\mathbf J+i(\partial_in_j)J_j=-sv_i+(i/r)(J_i+sn_i)=-sv_i+i\Lambda_i/r$. The piece $-i\mathbf n\times\mathbf v=-i\mathbf\Lambda/r$ removes the last term, so $\mathbf n\times\mathbf M=-s\mathbf v-(\mathbf n\cdot\mathbf v)\mathbf J$. Its negative adjoint is $\mathbf M\times\mathbf n=s\mathbf v+(\mathbf v\cdot\mathbf n)\mathbf J$. With $\mathbf v\cdot\mathbf n-\mathbf n\cdot\mathbf v=-2i/r$, the sum is $-(2i/r)\mathbf J$.

Next, $\mathbf M\times\mathbf M=\mathbf P'\times\mathbf P-i\mathbf P'\times\mathbf v+i\mathbf v\times\mathbf P+\mathbf v\times\mathbf v$. Put $\tau=\mathbf J\cdot\mathbf v$ and use $((\mathbf a\times\mathbf b)\times\mathbf c)_i=a_kb_ic_k-a_ib_kc_k$. Then $(\mathbf P'\times\mathbf P)_i=-J_kv_iP_k+J_i\,\mathbf v\cdot\mathbf P$. Here $\mathbf v\cdot\mathbf P=(\mathbf v\times\mathbf v)\cdot\mathbf J=-is^2/r^2$, and commuting $J_k$ past $v_i$ with (2) gives $J_kv_iP_k=iv_i\tau+i(\mathbf v\times\mathbf P)_i$. The $\mathbf v\times\mathbf P$ terms therefore cancel. Likewise $(\mathbf P'\times\mathbf v)_i=-J_kv_iv_k+J_iv^2$ with $J_kv_iv_k=\tau v_i+is(\mathbf J\times\mathbf n)_i/r^2$. Collecting,

$$\mathbf M\times\mathbf M=-i\Big(v^2+\frac{s^2}{r^2}\Big)\mathbf J+i[\tau,\mathbf v]-\frac{s}{r^2}\mathbf J\times\mathbf n+\frac{is}{r^2}\mathbf n .$$

Finally $[\tau,v_i]=J_j[v_j,v_i]+[J_j,v_i]v_j=-is(\mathbf J\times\mathbf n)_i/r^2+i(\mathbf v\times\mathbf v)_i$, and $i$ times this is $s\,\mathbf J\times\mathbf n/r^2-is\,\mathbf n/r^2$, which cancels the last two terms. Adding $+2iZ\mathbf J/r$ from the term in $Z$,

$$[A_i,A_j]=-2iH\,\epsilon_{ijk}J_k .\tag{3}$$

On an eigenspace with $E<0$ put $\mathbf K=\mathbf A/\sqrt{-2E}$. Then $[J_i,K_j]=i\epsilon_{ijk}K_k$ and $[K_i,K_j]=i\epsilon_{ijk}J_k$, which with $[J_i,J_j]=i\epsilon_{ijk}J_k$ is so(4). The number $s$ does not appear in these relations. For $E>0$ one divides by $\sqrt{2E}$, the sign in $[K_i,K_j]$ reverses and the algebra is so(3,1); at $E=0$ the $A_i$ commute. What follows concerns bound states only.

One point at $s=0$ concerns the origin, which the identities leave out. Expanding $\mathbf p\times\mathbf L$ gives $p_jx_ip_j-p_jx_jp_i=x_ip^2-ip_i-(d-3i)p_i$, so $M_i=x_ip^2-d\,p_i+ip_i$. On an eigenfunction $p^2\psi=2(E+Z/r)\psi$ and $\nabla\psi$ is bounded with second derivatives no worse than $1/r$, so $\mathbf A\psi$ is bounded. It solves the Schrödinger equation for $r\ne0$ without the singular behaviour $r^{-l-1}$, and so stays in the eigenspace. For $s>0$ the eigenfunctions found below behave as $r^{j}$ with $j\ge s\ge\tfrac12$. $\mathbf A$ lowers the power by at most one, so $\mathbf A\psi$ is no worse than $r^{-1/2}$, milder than any singular solution $r^{-j-1}$, and the same conclusion holds.

**Q.** So we have so(4), and its representations have dimensions $1,4,9,\dots$

**A.** They have many more. Define $\mathbf J_1=(\mathbf J+\mathbf K)/2$ and $\mathbf J_2=(\mathbf J-\mathbf K)/2$. Since $[K_i,J_j]=-[J_j,K_i]=i\epsilon_{ijk}K_k$,

$$[J_{1i},J_{1j}]=\tfrac i4\epsilon_{ijk}(J+K+K+J)_k=i\epsilon_{ijk}J_{1k},\qquad [J_{1i},J_{2j}]=\tfrac i4\epsilon_{ijk}(J-K+K-J)_k=0,$$

and reversing the sign of $\mathbf K$ gives the same rule for $\mathbf J_2$. These are two independent Hermitian angular momenta. The irreducible representations are labelled $(j_1,j_2)$, each $j$ being any of $0,\tfrac12,1,\dots$, with basis $|m_1m_2\rangle$. Put $\sigma=j_1+j_2+1$ and $\delta=j_1-j_2$, so that $2j_1+1=\sigma+\delta$ and $2j_2+1=\sigma-\delta$, and $j(j+1)=[(2j+1)^2-1]/4$. Using $\mathbf J=\mathbf J_1+\mathbf J_2$ and $\mathbf K=\mathbf J_1-\mathbf J_2$,

$$\dim=\sigma^2-\delta^2,\qquad \mathbf J\cdot\mathbf K=J_1^2-J_2^2=\sigma\delta,\qquad C\equiv J^2+K^2+1=2J_1^2+2J_2^2+1=\sigma^2+\delta^2.\tag{4}$$

The rotational content follows from counting states with $m_1+m_2=m$. There is one at $m=j_1+j_2$, one more at each step down to $m=|\delta|$, and no further increase, so $j=|\delta|,\dots,\sigma-1$ each occur once. In particular $j=0$ occurs only if $\delta=0$. The algebra has two invariants, $\mathbf J\cdot\mathbf K$ and $C$, and the commutation relations fix neither.

**Q.** I said SO(4), the group. Does that not remove the extra ones?

**A.** It removes those with $j_1+j_2$ half-integer. A rotation by $2\pi$ is the identity of the group, and $e^{2\pi iJ_z}$ acts on $|m_1m_2\rangle$ as $e^{2\pi i(m_1+m_2)}=(-1)^{2j_1+2j_2}$. So $(\tfrac12,0)$, of dimension 2, has sign $-1$ and cannot occur in the spinless ion. But $(1,0)$ of dimension 3, $(\tfrac32,\tfrac12)$ of dimension 8 and $(3,0)$ of dimension 7 have sign $+1$ and integer $l$. A square dimension proves nothing either: $(4,0)$ has nine states, all with $l=4$, whereas $(1,1)$ has nine states with $l=0,1,2$.

**Q.** Then the length of $\mathbf A$ should settle it, since that is where the energy comes from.

**A.** Let us compute it. We need $\Lambda^2=x_jv_kx_jv_k-x_jv_kx_kv_j$. The first term is $r^2v^2-id$. In the second, $v_kx_k=d-3i$, and $[d,x_j]=-ix_j$ gives $x_jd=(d+i)x_j$, so it equals $(d-2i)d$. Thus $\Lambda^2=r^2v^2-d^2+id$. Also $\mathbf\Lambda\cdot\mathbf v=\mathbf r\cdot(\mathbf v\times\mathbf v)=is/r$, so $\tau=-sr^{-1}(d-i)$. Because $[d,r^{-1}]=ir^{-1}$, we have $(d-i)r^{-1}=r^{-1}d$, and $\tau^2=s^2r^{-2}(d^2-id)=s^2v^2-s^2\Lambda^2/r^2$.

Expand $M^2=(\mathbf P'+i\mathbf v)\cdot(\mathbf P-i\mathbf v)$. The first term is $\mathbf P'\cdot\mathbf P=J^2v^2-J_jv_kv_jJ_k$. Reordering $v_kv_j$ and using (2) with $\mathbf V=\mathbf n$ gives $J_jv_kv_jJ_k=\tau^2+isr^{-2}\,\mathbf J\cdot(\mathbf n\times\mathbf J)=\tau^2+s^2/r^2$. The cross terms are $i\mathbf J\cdot(\mathbf v\times\mathbf v)=s^2/r^2$ and $i(\mathbf v\times\mathbf v)\cdot\mathbf J=s^2/r^2$, and the last term is $v^2$. The sum is

$$M^2=v^2(J^2+1)-\tau^2+\frac{s^2}{r^2}=\Big(v^2+\frac{s^2}{r^2}\Big)(\Lambda^2+1),$$

where $J^2-s^2=\Lambda^2$ was used. Further, $\mathbf n\cdot\mathbf M=(\mathbf n\times\mathbf v)\cdot\mathbf J-i\mathbf n\cdot\mathbf v=\Lambda^2/r-i\mathbf n\cdot\mathbf v$. Adding the adjoint gives $2\Lambda^2/r+i(\mathbf v\cdot\mathbf n-\mathbf n\cdot\mathbf v)=(2/r)(\Lambda^2+1)$. Therefore

$$A^2=Z^2+2H(J^2-s^2+1).\tag{5}$$

Divide by $-2E$ and define $\nu=Z/\sqrt{-2E}$. Then $K^2=\nu^2-J^2+s^2-1$, or $C=\nu^2+s^2$. For the ion this is $E=-Z^2/2C$, one equation for two labels. At $Z=2$ it would assign $(1,0)$, with $C=2^2+1^2=5$, the energy $-4/10=-0.4$ Eh. Numerical diagonalization of the radial equation puts the nearest true level $0.1$ Eh away, at $-0.5$ Eh. Nor can one keep only those representations whose energies lie in the known series. For $(3,0)$, $\sigma=4$ and $\delta=3$ give $C=25$ and $E=-0.08$ Eh, the energy of $(2,2)$. Equations (3) and (5) would permit seven extra f states at $n=5$. The numerical spectrum has 25 states there, and its seven f states are the ones $(2,2)$ needs.

**Q.** Parity, then. $\mathbf L\cdot\mathbf K$ is a pseudoscalar, and the ion conserves parity, so it must vanish.

**A.** Its expectation value in a parity eigenstate vanishes, which is weaker. At $s=0$ the parity operator $\Pi$ leaves $\mathbf L$ unchanged and reverses $\mathbf A$, so $\Pi\mathbf J_1\Pi=\mathbf J_2$. It maps a $(j_1,j_2)$ subspace onto a $(j_2,j_1)$ subspace, and the commutation rules of $\Pi$ allow a level made of both. Such a level has each $l$ with both parities; excluding it through $\Pi=(-1)^l$ uses the form of the one-particle wavefunctions, not the conservation of parity. The six-dimensional space $(1,0)\oplus(0,1)$, with $\Pi$ exchanging the two blocks, satisfies all these relations, and $\mathbf L\cdot\mathbf K$ has eigenvalues $\sigma\delta=\pm2$ on it.

**Q.** What does fix $\delta$?

**A.** The value of the second invariant, which must be computed from the operators. By (2) with $\mathbf V=\mathbf v$, $\mathbf J\cdot\mathbf M=i\mathbf v\cdot\mathbf J-i\mathbf J\cdot\mathbf v=0$. What remains is

$$\mathbf J\cdot\mathbf A=-Z\,\mathbf J\cdot\mathbf n=Zs .\tag{6}$$

For the ion $\mathbf L\cdot\mathbf A=0$ as an operator identity. The reason is that $\mathbf L=\mathbf r\times\mathbf p$ has no component along $\mathbf r$; classically, the orbit lies in a plane through the centre, normal to $\mathbf L$, and $\mathbf A$ lies in that plane. By (4), $\sigma\delta=0$, and $\sigma\ge1$ forces $j_1=j_2$. Then $C=\sigma^2$, and with $n=\sigma=2j_1+1$ we get $E=-Z^2/2n^2$, $l=0,\dots,n-1$ and dimension $n^2$.

**Q.** Now we have $n^2$.

**A.** We have a multiple of it. The eigenspace is a sum of copies of $(j_1,j_1)$, and the algebra says neither how many copies there are nor that there is one. Electron spin shows this: without spin-orbit coupling it commutes with $H$, $\mathbf L$ and $\mathbf A$, every relation above holds, and the level has $2n^2$ states. The count needs the space of wavefunctions.

Take $\mathbf a=s(-y,x,0)/[r(r+z)]$, that is $a_\phi=s(1-\cos\theta)/(r\sin\theta)$. Its radial curl is $(r\sin\theta)^{-1}\partial_\theta(\sin\theta\,a_\phi)=s/r^2$, and its $\theta$ component $-r^{-1}\partial_r(ra_\phi)$ is zero. This $\mathbf a$ is singular on the negative $z$ axis, as it must be somewhere, since the curl of a field regular on a whole sphere has zero flux through it, not $4\pi s$. The gauge change $\psi\to e^{-2is\phi}\psi$, $\mathbf a\to\mathbf a-2s\nabla\phi$ gives $a_\phi=-s(1+\cos\theta)/(r\sin\theta)$, regular there, and it keeps $\psi$ single-valued when $2s$ is an integer, so in that case the singular line has no physical effect. Then $(\mathbf r\times\mathbf a)_z=s(1-\cos\theta)$ and $(\mathbf r\times\mathbf a)_x+i(\mathbf r\times\mathbf a)_y=-s\,e^{i\phi}\sin\theta\cos\theta/(1+\cos\theta)$. Subtracting these and $s\mathbf n$ from $\mathbf L$, with $\sin\theta/(1+\cos\theta)=\tan(\theta/2)$,

$$J_z=-i\partial_\phi-s,\qquad J_x+iJ_y=e^{i\phi}\big(\partial_\theta+i\cot\theta\,\partial_\phi-s\tan\tfrac\theta2\big).$$

The top state of a multiplet is $e^{im\phi}f(\theta)$ with integer $m=j+s$, so $2s$ must be an integer. It is annihilated by $J_x+iJ_y$, so $f'=(m\cot\theta+s\tan\tfrac\theta2)f$ and $f\propto\sin^m(\theta/2)\cos^{m-2s}(\theta/2)$. This is normalizable at $\theta=\pi$ only for $m-2s>-1$, hence $m\ge2s$. The first-order equation has one solution, so $j=s,s+1,\dots$ occur once each on the sphere.

Since $\mathbf r\cdot\mathbf a=0$, $d=-ir\partial_r$ and $d^2-id=-(r^2\partial_r^2+2r\partial_r)$. With $v^2=r^{-2}(\Lambda^2+d^2-id)$ and $\Lambda^2+s^2=j(j+1)$, the function $u$, equal to $r$ times the radial factor, obeys $u''-j(j+1)u/r^2+2Zu/r-\kappa^2u=0$ with $\kappa=\sqrt{-2E}$. Near the origin $u\sim r^{j+1}$ or $r^{-j}$. The second is not normalizable for $j\ge\tfrac12$, and for $j=0$ it gives $\psi\sim1/r$, whose Laplacian has a point source. Insert $u=e^{-\kappa r}\sum_qc_qr^{q+j+1}$. The $\kappa^2$ terms cancel, and the power $r^{q+j}$, with $(q+j+2)(q+j+1)-j(j+1)=(q+1)(q+2j+2)$, gives

$$(q+1)(q+2j+2)\,c_{q+1}=2[\kappa(q+j+1)-Z]\,c_q .$$

All coefficients follow from $c_0$, so the regular solution is unique. If the series does not end, $c_{q+1}/c_q\to2\kappa/q$, the sum grows like $e^{2\kappa r}$ and $u$ is not normalizable. It ends exactly when $\nu=Z/\kappa=q+j+1$ for some $q\ge0$. At $s=0$ there is thus exactly one s state for each $n=1,2,\dots$ Every copy of $(j_1,j_1)$ contains one s state, so there is exactly one copy, and the degeneracy is $n^2$. The s state alone would not have sufficed: it shows that one representation has $\delta=0$, and it is (6) that excludes companions such as $(3,0)$. One can of course count all $l$ from the radial equation, but that is then not a symmetry argument.

**Q.** Does $\delta\neq0$ really occur for $s>0$?

**A.** It does. Dividing (6) by $\sqrt{-2E}$ gives $\sigma\delta=s\nu$, and (5) gave $\sigma^2+\delta^2=\nu^2+s^2$. Adding and subtracting twice the first equation yields $(\sigma\pm\delta)^2=(\nu\pm s)^2$. Both $\sigma\pm\delta$ are positive, and the radial condition gives $\nu\ge s+1$, so $\sigma+\delta=\nu+s$ and $\sigma-\delta=\nu-s$. Hence $\sigma=\nu\equiv n$ and $\delta=s$. Each such representation contains $j=s$ once, and the radial state with $j=s$ exists and is unique for $n=s+1,s+2,\dots$, so there is one copy:

$$E=-\frac{Z^2}{2n^2},\qquad (j_1,j_2)=\Big(\frac{n+s-1}2,\frac{n-s-1}2\Big),\qquad \dim=n^2-s^2 .$$

At $s=0$ this returns the ion. For $s>0$ parity is not a symmetry, since the pseudoscalar $\mathbf J\cdot\mathbf A$ equals a nonzero number.

**Q.** Give me numbers.

**A.** Take He⁺ in this model ($Z=2$, nonrelativistic, infinitely heavy nucleus, no spin) at $n=3$. Here $\kappa=Z/n=0.666667$ bohr$^{-1}$ and $E=-4/18=-0.222222$ Eh $=-6.047$ eV. The finite nuclear mass, roughly $10^{-4}$ of $E$, already affects the last digit in eV. The program builds $\mathbf L$ and $\mathbf A$ on the nine 3s, 3p and 3d functions by quadrature and asserts that the operators do not lead out of the shell. It finds $J_1^2=J_2^2=2$, so $j_1=j_2=1$, and $C=2\cdot2+2\cdot2+1=9$; the largest matrix element of $\mathbf L\cdot\mathbf K$ is $2\times10^{-15}$. Equation (5) reads $A^2=4-0.444444\,[l(l+1)+1]$. The bracket is $1,3,7$ for $l=0,1,2$, giving $3.555556$, $2.666667$ and $0.888889$ in atomic units, as printed. The eigenvalues of $K_z=J_{1z}-J_{2z}$ are $m_1-m_2$ with $m_1,m_2\in\{-1,0,1\}$, namely $\pm2$ once each, $\pm1$ twice each and $0$ three times, also as printed.

The number of copies shows in the matrices that commute with all generators. By Schur's lemma they form a space of dimension $\sum\mu^2$, where $\mu$ are the multiplicities of the distinct irreducible parts. The program finds 3 for $\mathbf L$ alone (three different $l$), 1 for $\mathbf L$ and $\mathbf K$ (one irreducible copy) and $2^2=4$ for the 18 states with spin.

Now take the monopole model with the round parameters $Z=2$, $s=1$. At $n=3$ the energy is again $-0.222222$ Eh, but $(j_1,j_2)=(\tfrac32,\tfrac12)$, the degeneracy is $9-1=8$, made of $j=1$ and $j=2$ as $3+5$, and $\mathbf J\cdot\mathbf K=sn=3$. The printed table of representations lists $-0.2$ Eh for $(\tfrac32,\tfrac12)$. That entry is $-Z^2/2C$ with $C=10$, the energy the $s=0$ form of (5) would assign; for $s=1$ the relation is $\nu^2=C-s^2=9$. The lowest level of this model, $n=2$ at $-0.5$ Eh, is the triplet $(1,0)$ that the ion lacks. For $s=\tfrac12$ the levels $n=1.5,2.5,3.5,4.5$ have $n^2-\tfrac14=2,6,12,20$ states.

The numerical check below tests (3), (5), (6) and the conservation laws as differential-operator identities, with relative residuals (the sum of terms over the sum of their magnitudes) of at most $2\times10^{-16}$. It also obtains energies, degeneracies and $j$ content up to $n=5$ by diagonalizing the angular and radial equations without using $\mathbf A$: $1,4,9,16,25$ states for $s=0$ and $3,8,15,24$ for $s=1$.

**Q.** Then for a new Hamiltonian with a conserved vector and so(4) commutators, I cannot read off the degeneracy until I have evaluated both invariants and counted copies.

**A.** Yes. The commutators tell you only that each bound level is a sum of spaces $(j_1,j_2)$. Which ones occur, and how often, depends on how the generators are built from the coordinates and momenta, and on the space of functions on which they act.

## Values computed for the example and the checks

```
identities any s: 24, max relative residual 2e-16
identities s=0 only (incl. L.A=0): 7, max relative residual 0e+00
Z = 2; table: (j1,j2) dim L.K C l-values 2pi-sign, E=-Z^2/(2C) in Eh
(0,0) dim 1 L.K 0 C 1 l 0 sign +1 E -2.000000
(0.5,0) dim 2 L.K 0.75 C 2.5 l 0.5 sign -1 E -0.800000
(0.5,0.5) dim 4 L.K 0 C 4 l 0,1 sign +1 E -0.500000
(1,0) dim 3 L.K 2 C 5 l 1 sign +1 E -0.400000
(1,1) dim 9 L.K 0 C 9 l 0,1,2 sign +1 E -0.222222
(1.5,0.5) dim 8 L.K 3 C 10 l 1,2 sign +1 E -0.200000
(2,2) dim 25 L.K 0 C 25 l 0,1,2,3,4 sign +1 E -0.080000
(3,0) dim 7 L.K 12 C 25 l 3 sign +1 E -0.080000
(4,0) dim 9 L.K 20 C 41 l 4 sign +1 E -0.048780
(1,0)+(0,1) carries parity, dim 6, L.K from -2.000 to 2.000
He+ n=3: k = 0.666667 1/bohr, states 9, E = -0.222222 Eh = -6.0470 eV
He+ n=3: sqrt(-2E) = 0.666667 a.u., C = 9.000000
He+ n=3: J1^2 = 2.000000, J2^2 = 2.000000, max|L.K| = 2e-15
He+ n=3: A^2 values (a.u.): 0.888889, 2.666667, 3.555556
He+ n=3: Kz eigenvalues: -2 -1 -1 0 0 0 1 1 2
commutant dimension: L only 3, L and K 1, with spin (18 states) 4
s 0 n 1 E -2.000000 Eh states 1 j 0 rep (0,0) J.K 0.0000
s 0 n 2 E -0.500000 Eh states 4 j 0,1 rep (0.5,0.5) J.K 0.0000
s 0 n 3 E -0.222222 Eh states 9 j 0,1,2 rep (1,1) J.K 0.0000
s 0 n 4 E -0.125000 Eh states 16 j 0,1,2,3 rep (1.5,1.5) J.K 0.0000
s 0 n 5 E -0.080000 Eh states 25 j 0,1,2,3,4 rep (2,2) J.K 0.0000
distance of would-be (1,0) level to nearest true level: 0.100000 Eh
f states found at n=5: 7 (all belong to (2,2), none left for (3,0))
s 0.5 n 1.5 E -0.888889 Eh states 2 j 0.5 rep (0.5,0) J.K 0.7500
s 0.5 n 2.5 E -0.320000 Eh states 6 j 0.5,1.5 rep (1,0.5) J.K 1.2500
s 0.5 n 3.5 E -0.163265 Eh states 12 j 0.5,1.5,2.5 rep (1.5,1) J.K 1.7500
s 0.5 n 4.5 E -0.098765 Eh states 20 j 0.5,1.5,2.5,3.5 rep (2,1.5) J.K 2.2500
s 1 n 2 E -0.500000 Eh states 3 j 1 rep (1,0) J.K 2.0000
s 1 n 3 E -0.222222 Eh states 8 j 1,2 rep (1.5,0.5) J.K 3.0000
s 1 n 4 E -0.125000 Eh states 15 j 1,2,3 rep (2,1) J.K 4.0000
s 1 n 5 E -0.080000 Eh states 24 j 1,2,3,4 rep (2.5,1.5) J.K 5.0000
```
